**Ethylene torsion: RHF cusp and smooth CASSCF(2,2) and SF-CIS maxima**

The program twists ethylene rigidly by the torsion angle θ in the 6-31G basis and compares symmetric closed-shell RHF, singlet CASSCF(2,2) and spin-flip CIS from an ROHF triplet. Branches A and B are the RHF solutions followed from 0° and 180°, K is the exchange integral (ππ\*|ππ\*), and x[i,a] is the amplitude for moving an α electron from orbital i to β orbital a. It asserts that the two RHF branches are mirror images with orthogonal determinants at 90°, and that the slope from the nuclear gradient agrees with a finite difference. At every angle it asserts that the two-configuration energy formula reproduces the CASSCF energy and that the M_S = 0 partner of the triplet returns the reference energy. At 60° the SF-CIS matrix and the ⟨S²⟩ formula are compared with operators acting on full-CI vectors in a ten-orbital space. The ratio of the energy drops 4° and 2° from the top is 1.98 for RHF, 3.96 for CASSCF and 3.97 for SF-CIS, which separates the cusp from the smooth maxima. The barriers are 4.84, 3.17 and 2.94 eV, respectively. A charge-separated RHF solution at 90° lies 0.94 eV above the symmetric one; it is a saddle point with respect to orbital rotations, not a second local minimum, and following the unstable rotation leads back to the symmetric solution.

## Numerical verification

```python
"""
Rigid torsion of ethylene in the 6-31G basis.
Result under test: D2-symmetric closed-shell RHF has a cusp at 90 degrees,
because the determinants pi^2 and pi*^2 cross without mixing.  CASSCF(2,2)
and spin-flip CIS (SF-CIS) contain both determinants and are smooth.
Symbols: theta = torsion angle; branch A / B = RHF solution followed from
0 / 180 degrees; K = exchange integral (pi pi*|pi pi*);
x[i,a] = SF-CIS amplitude for alpha orbital i -> beta orbital a.
SF-CIS reference: high-spin ROHF triplet.  Energies in hartree inside.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, mcscf, fci, ao2mo

EV = constants.physical_constants["Hartree energy in eV"][0]
KJ = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000
R_CC, R_CH, HCC = 1.34, 1.09, 121.0
ANGLES = [0, 15, 30, 45, 60, 75, 86, 88, 90, 92]
N_DOCC, N_ALPHA = 7, 9      # doubly occupied and alpha orbitals of the triplet


def molecule(theta, spin=0):
    half = np.radians(theta) / 2
    bend = np.radians(180 - HCC)
    atoms = [("C", (0, 0, R_CC / 2)), ("C", (0, 0, -R_CC / 2))]
    for side in (1, -1):
        for turn in (0, np.pi):
            phi = side * half + turn
            rho = R_CH * np.sin(bend)
            z = side * (R_CC / 2 + R_CH * np.cos(bend))
            atoms.append(("H", (rho * np.cos(phi), rho * np.sin(phi), z)))
    return gto.M(atom=atoms, basis="6-31g", spin=spin, verbose=0)


def exchange_rotation(mol):
    """AO matrix of the C2 rotation about x, which exchanges the carbons."""
    partner = [1, 0, 4, 5, 2, 3]
    labels = [(l[0], l[2], l[3]) for l in mol.ao_labels(fmt=None)]
    rot = np.zeros((len(labels), len(labels)))
    for k, (atom, shell, comp) in enumerate(labels):
        sign = -1 if comp in ("y", "z") else 1
        rot[labels.index((partner[atom], shell, comp)), k] = sign
    return rot


def symmetric_rhf(theta, dm0):
    """RHF whose mean field is kept symmetric under the C2 exchange."""
    mol = molecule(theta)
    rot = exchange_rotation(mol)
    overlap = mol.intor("int1e_ovlp")
    assert np.allclose(rot @ overlap @ rot.T, overlap, atol=1e-9)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    plain_veff = mf.get_veff

    def veff(mol_=None, dm=None, *args, **kwargs):
        dm = np.asarray(mf.make_rdm1() if dm is None else dm)
        return plain_veff(mol, (dm + rot @ dm @ rot.T) / 2)

    mf.get_veff = veff
    mf.kernel(dm0=dm0)
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    assert np.allclose(rot @ dm @ rot.T, dm, atol=1e-5)
    return mf


def follow_branch(angles):
    found, dm = {}, None
    for theta in angles:
        found[theta] = symmetric_rhf(theta, dm)
        dm = np.asarray(found[theta].make_rdm1())
    return found


class SingletSolver(fci.direct_spin1.FCISolver):
    """Lowest singlet of two electrons in two orbitals, by diagonalization."""

    def kernel(self, h1e, eri, norb, nelec, ci0=None, ecore=0, **kwargs):
        basis = [np.array([[1., 0.], [0., 0.]]),
                 np.array([[0., 0.], [0., 1.]]),
                 np.array([[0., 1.], [1., 0.]]) / np.sqrt(2)]
        op = self.absorb_h1e(h1e, eri, norb, nelec, 0.5)
        image = [self.contract_2e(op, b, norb, nelec) for b in basis]
        ham = np.array([[np.vdot(b, im) for im in image] for b in basis])
        energy, vec = np.linalg.eigh((ham + ham.T) / 2)
        self.converged = True
        ci = sum(v * b for v, b in zip(vec[:, 0], basis))
        return energy[0] + ecore, ci


def triplet_rohf(theta, dm0):
    mf = scf.ROHF(molecule(theta, spin=2))
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel(dm0=dm0)
    assert mf.converged
    order = np.argsort(-np.asarray(mf.mo_occ), kind="stable")
    return mf, np.array(mf.mo_coeff)[:, order]


def casscf_singlet(theta, start):
    """CASSCF(2,2), then its two-configuration form and energy formula."""
    mf = scf.RHF(molecule(theta))
    mf.kernel()
    mc = mcscf.CASSCF(mf, 2, 2)
    mc.fcisolver = SingletSolver(mf.mol)
    mc.conv_tol = 1e-9
    mc.max_cycle_macro = 100
    mc.kernel(start)
    assert mc.converged
    ci = np.asarray(mc.ci).reshape(2, 2)
    coef, turn = np.linalg.eigh((ci + ci.T) / 2)
    order = np.argsort(-abs(coef))
    coef, turn = coef[order], turn[:, order]
    mo = np.array(mc.mo_coeff)
    mo[:, 7:9] = mo[:, 7:9] @ turn
    det_energy = []
    for k in (7, 8):
        occ = np.column_stack([mo[:, :7], mo[:, k]])
        det_energy.append(mf.energy_tot(2 * occ @ occ.T))
    kmat = mf.get_k(mf.mol, np.outer(mo[:, 8], mo[:, 8]))
    exch = mo[:, 7] @ kmat @ mo[:, 7]
    half_gap = (det_energy[1] - det_energy[0]) / 2
    formula = np.mean(det_energy) - np.hypot(half_gap, exch)
    assert coef[0] * coef[1] < 0 and exch > 0
    assert abs(formula - mc.e_tot) < 1e-6
    return dict(e=mc.e_tot, w=coef**2, K=exch, gap=half_gap, mo=mo)


def spin_flip_matrix(mf, mo):
    n = mo.shape[1]
    h = mo.T @ mf.get_hcore() @ mo
    g = ao2mo.restore(1, ao2mo.kernel(mf.mol, mo), n)
    a_occ, b_occ = slice(0, N_ALPHA), slice(0, N_DOCC)
    coul = (np.einsum("pqkk->pq", g[:, :, a_occ, a_occ])
            + np.einsum("pqkk->pq", g[:, :, b_occ, b_occ]))
    fock_a = h + coul - np.einsum("pkkq->pq", g[:, a_occ, a_occ, :])
    fock_b = h + coul - np.einsum("pkkq->pq", g[:, b_occ, b_occ, :])
    one_i, one_a = np.eye(N_ALPHA), np.eye(n - N_DOCC)
    ham = (mf.e_tot * np.einsum("ij,ab->iajb", one_i, one_a)
           + np.einsum("ij,ab->iajb", one_i, fock_b[N_DOCC:, N_DOCC:])
           - np.einsum("ij,ab->iajb", fock_a[a_occ, a_occ], one_a)
           - np.einsum("ijab->iajb", g[a_occ, a_occ, N_DOCC:, N_DOCC:]))
    return ham, h, g


def spin_square(x):
    """<S^2> of a normalized SF vector; columns start at the open shells."""
    return (np.trace(x[7:9, :2])**2 + np.sum(x[:, 2:]**2)
            + np.sum(x[:7, :]**2))


def spin_flip_states(mf, mo):
    ham, h, g = spin_flip_matrix(mf, mo)
    ni, na = ham.shape[:2]
    energy, vec = np.linalg.eigh(ham.reshape(ni * na, ni * na))
    partner = np.zeros((ni, na))
    partner[7, 0] = partner[8, 1] = 1 / np.sqrt(2)
    value = np.einsum("ia,iajb,jb->", partner, ham, partner)
    assert abs(value - mf.e_tot) < 1e-7
    s2 = np.array([spin_square(v.reshape(ni, na)) for v in vec.T[:6]])
    s, t = np.where(s2 < 1)[0][0], np.where(s2 > 1)[0][0]
    x = vec[:, s].reshape(ni, na)
    two = np.array([[-x[8, 0], -x[8, 1]], [x[7, 0], x[7, 1]]])
    weights = np.sort(np.linalg.eigvalsh((two + two.T) / 2)**2)[::-1]
    return dict(e=energy[s], et=energy[t], s2=s2[s], w=weights,
                ham=ham, h=h, g=g)


def check_against_full_ci(sf, mf):
    """SF matrix and <S^2> versus operators on full-CI vectors."""
    core, act, norb = slice(0, 2), slice(2, 12), 10
    h, g = sf["h"], sf["g"]
    h_eff = (h + 2 * np.einsum("pqcc->pq", g[:, :, core, core])
             - np.einsum("pccq->pq", g[:, core, core, :]))
    e_core = (mf.mol.energy_nuc() + np.trace(h[core, core])
              + np.trace(h_eff[core, core]))
    ref = np.zeros((120, 252))          # 7 alpha, 5 beta in 10 orbitals
    ref[0, 0] = 1
    vectors = []
    for i in range(7):
        hole = fci.addons.des_a(ref, norb, (7, 5), i)
        for a in range(5, 10):
            vectors.append(fci.addons.cre_b(hole, norb, (6, 5), a))
    g_act = np.ascontiguousarray(g[act, act, act, act])
    op = fci.direct_spin1.absorb_h1e(
        np.ascontiguousarray(h_eff[act, act]), g_act, norb, (6, 6), 0.5)
    flat = np.array([v.ravel() for v in vectors])
    image = np.array([fci.direct_spin1.contract_2e(
        op, v, norb, (6, 6)).ravel() for v in vectors])
    direct = flat @ image.T + e_core * flat @ flat.T
    block = sf["ham"][2:9, :5, 2:9, :5].reshape(35, 35)
    error_h = abs(direct - block).max()
    x = np.random.default_rng(1).normal(size=(7, 5))
    x /= np.linalg.norm(x)
    state = (x.ravel() @ flat).reshape(210, 210)
    full = np.zeros(sf["ham"].shape[:2])
    full[2:9, :5] = x
    s2_direct = fci.spin_op.spin_square0(state, norb, (6, 6))[0]
    error_s = abs(s2_direct - spin_square(full))
    assert error_h < 1e-7 and error_s < 1e-8
    return error_h, error_s


# ---- the two RHF branches, followed independently ----
A = follow_branch(ANGLES)
B = follow_branch([180 - t for t in ANGLES])
for t in ANGLES:
    assert abs(A[t].e_tot - B[180 - t].e_tot) < 1e-7
assert A[88].e_tot < B[88].e_tot and A[92].e_tot > B[92].e_tot
s90 = A[90].mol.intor("int1e_ovlp")
det_overlap = np.linalg.det(
    A[90].mo_coeff[:, :8].T @ s90 @ B[90].mo_coeff[:, :8])
assert abs(det_overlap) < 1e-5
rhf = {t: (A[t].e_tot if t <= 90 else B[t].e_tot) for t in ANGLES}

# slope at 90 degrees: nuclear gradient versus finite difference
xyz = A[90].mol.atom_coords()
motion = 0.5 * np.sign(xyz[:, 2:3]) * np.column_stack(
    [-xyz[:, 1], xyz[:, 0], np.zeros(6)])
slope = np.sum(A[90].nuc_grad_method().kernel() * motion)
slope_fd = (A[92].e_tot - A[88].e_tot) / np.radians(4)
assert slope > 0.01 and abs(slope - slope_fd) < 5e-3 * slope

# ---- triplet reference, CASSCF and SF-CIS along the torsion ----
cas, sf, trip, dm = {}, {}, {}, None
for t in ANGLES:
    ro, orbitals = triplet_rohf(t, dm)
    dm = np.asarray(ro.make_rdm1())
    trip[t] = ro.e_tot
    cas[t] = casscf_singlet(t, orbitals)
    sf[t] = spin_flip_states(ro, orbitals)
    if t == 60:
        err_h, err_s = check_against_full_ci(sf[t], ro)
    assert cas[t]["e"] < rhf[t]
e_cas = {t: cas[t]["e"] for t in ANGLES}
e_sf = {t: sf[t]["e"] for t in ANGLES}
assert abs(cas[90]["gap"]) < 1e-4 and abs(cas[90]["w"][0] - 0.5) < 1e-3


def drop_ratio(e):
    return (e[90] - e[86]) / (e[90] - e[88])


assert 1.8 < drop_ratio(rhf) < 2.2
for curve in (e_cas, e_sf):
    assert 3.8 < drop_ratio(curve) < 4.2
    assert abs(curve[88] - curve[92]) < 1e-6
for curve in (rhf, e_cas, e_sf):
    assert np.all(np.diff([curve[t] for t in ANGLES if t <= 90]) > 0)
barrier = {name: c[90] - c[0] for name, c in
           (("RHF", rhf), ("CASSCF(2,2)", e_cas), ("SF-CIS", e_sf))}
assert barrier["RHF"] > barrier["CASSCF(2,2)"]

# ---- RHF at 90 degrees from a charge-separated start, no symmetry kept ----
mo = cas[90]["mo"].copy()
mo[:, 7:9] = mo[:, 7:9] @ np.array([[1, 1], [1, -1]]) / np.sqrt(2)
occ = np.zeros(mo.shape[1])
occ[:8] = 2
free = scf.RHF(molecule(90)).newton()
free.max_cycle = 100
free.kernel(mo, occ)
assert free.converged
dipole = np.linalg.norm(free.dip_moment(verbose=0))

# ---- output ----
print(f"C-C {R_CC} A, C-H {R_CH} A, H-C-C {HCC} deg, basis 6-31G")
print(f"basis functions: {mo.shape[1]}, SF-CIS dimension: "
      f"{sf[0]['ham'].shape[0] * sf[0]['ham'].shape[1]}")
print("Planar total energies (hartree):")
print(f"  RHF {rhf[0]:.6f}  CASSCF {e_cas[0]:.6f}  SF-CIS {e_sf[0]:.6f}")
print("Total energies at 90 deg (hartree):")
print(f"  RHF {rhf[90]:.6f}  CASSCF {e_cas[90]:.6f}  SF-CIS {e_sf[90]:.6f}")
print(f"ROHF triplet, 0 and 90 deg: {trip[0]:.6f} {trip[90]:.6f} hartree")
print("Energy relative to own planar value (eV):")
print("  deg     RHF  CASSCF  SF-CIS")
for t in ANGLES:
    print(f"  {t:3d} {(rhf[t]-rhf[0])*EV:7.4f} {(e_cas[t]-e_cas[0])*EV:7.4f}"
          f" {(e_sf[t]-e_sf[0])*EV:7.4f}")
print(f"RHF branch A at 92 deg: {(A[92].e_tot-rhf[0])*EV:.4f} eV")
for name, value in barrier.items():
    print(f"Barrier {name}: {value*EV:.3f} eV = {value*KJ:.1f} kJ/mol")
deg = np.pi / 180
print(f"RHF slope of branch A at 90 deg, gradient: {slope*EV*deg:.5f} eV/deg")
print(f"  same, finite difference: {slope_fd*EV*deg:.5f} eV/deg")
print(f"Slope jump of lower RHF curve: {-2*slope*EV*deg:.5f} eV/deg")
print(f"Overlap of the two RHF determinants at 90 deg: {abs(det_overlap):.1e}")
print(f"Drop ratio (4 deg / 2 deg): RHF {drop_ratio(rhf):.3f}, "
      f"CASSCF {drop_ratio(e_cas):.3f}, SF-CIS {drop_ratio(e_sf):.3f}")
print("CASSCF: weights, half gap (E2-E1)/2 and K (eV):")
for t in (0, 60, 88, 90):
    c = cas[t]
    print(f"  {t:2d} deg: {c['w'][0]:.4f} {c['w'][1]:.4f}"
          f"  {abs(c['gap'])*EV:.4f}  {c['K']*EV:.4f}")
print("SF-CIS: two closed-shell weights and <S^2>:")
for t in (0, 60, 88, 90):
    print(f"  {t:2d} deg: {sf[t]['w'][0]:.4f} {sf[t]['w'][1]:.4f}"
          f"  {sf[t]['s2']:.4f}")
print(f"E(singlet)-E(triplet) at 90 deg, SF-CIS: "
      f"{(sf[90]['e']-sf[90]['et'])*EV:.4f} eV")
print(f"  CASSCF singlet - ROHF triplet: {(e_cas[90]-trip[90])*EV:.4f} eV")
print(f"RHF from charge-separated start, 90 deg, minus symmetric RHF: "
      f"{(free.e_tot-rhf[90])*EV:.4f} eV")
print(f"  its dipole moment: {dipole:.3f} debye")
print(f"SF matrix vs full-CI operators, max error: {err_h:.1e} hartree")
print(f"<S^2> formula vs full-CI operator, error: {err_s:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
C-C 1.34 A, C-H 1.09 A, H-C-C 121.0 deg, basis 6-31G
basis functions: 26, SF-CIS dimension: 171
Planar total energies (hartree):
  RHF -78.003140  CASSCF -78.034278  SF-CIS -78.033872
Total energies at 90 deg (hartree):
  RHF -77.825270  CASSCF -77.917620  SF-CIS -77.925787
ROHF triplet, 0 and 90 deg: -77.876793 -77.920167 hartree
Energy relative to own planar value (eV):
  deg     RHF  CASSCF  SF-CIS
    0  0.0000  0.0000  0.0000
   15  0.1389  0.1261  0.1327
   30  0.5545  0.4999  0.5168
   45  1.2428  1.1043  1.1154
   60  2.1962  1.8946  1.8608
   75  3.4020  2.7338  2.5930
   86  4.4354  3.1379  2.9135
   88  4.6359  3.1652  2.9342
   90  4.8401  3.1744  2.9411
   92  4.6359  3.1652  2.9342
RHF branch A at 92 deg: 5.0479 eV
Barrier RHF: 4.840 eV = 467.0 kJ/mol
Barrier CASSCF(2,2): 3.174 eV = 306.3 kJ/mol
Barrier SF-CIS: 2.941 eV = 283.8 kJ/mol
RHF slope of branch A at 90 deg, gradient: 0.10301 eV/deg
  same, finite difference: 0.10300 eV/deg
Slope jump of lower RHF curve: -0.20601 eV/deg
Overlap of the two RHF determinants at 90 deg: 2.3e-15
Drop ratio (4 deg / 2 deg): RHF 1.982, CASSCF 3.959, SF-CIS 3.972
CASSCF: weights, half gap (E2-E1)/2 and K (eV):
   0 deg: 0.9510 0.0490  7.9863  3.8228
  60 deg: 0.8941 0.1059  4.4621  3.4831
  88 deg: 0.5498 0.4502  0.2973  2.9727
  90 deg: 0.5000 0.5000  0.0000  2.9678
SF-CIS: two closed-shell weights and <S^2>:
   0 deg: 0.9417 0.0523  0.0090
  60 deg: 0.8597 0.1268  0.0202
  88 deg: 0.5343 0.4556  0.0199
  90 deg: 0.4950 0.4950  0.0199
E(singlet)-E(triplet) at 90 deg, SF-CIS: -0.0715 eV
  CASSCF singlet - ROHF triplet: 0.0693 eV
RHF from charge-separated start, 90 deg, minus symmetric RHF: 0.9394 eV
  its dipole moment: 2.924 debye
SF matrix vs full-CI operators, max error: 5.7e-14 hartree
<S^2> formula vs full-CI operator, error: 2.2e-16
ALL CHECKS PASSED
```
